# Spin-orbit splitting of the Pb 6p conduction triplet in cubic perovskites: verification in Python

```python
"""
Result under test: in a cubic lead halide perovskite the Pb 6p conduction
triplet at R = (pi/a)(1,1,1) is split by zeta l.s into a j=1/2 doublet at
-zeta and a j=3/2 quartet at +zeta/2, so that the gap falls by zeta to first
order. In the model below, whose orbitals are orthonormal, zeta = w * zeta_Pb,
with w the Pb p weight of the triplet; orbital overlap would change this relation.
Halide spin-orbit coupling zeta_X enters the gap only at second order.

Model: orthonormal s, px, py, pz orbitals on Pb and on three halides X,
Pb-X nearest-neighbour hopping, on-site spin-orbit coupling; energies in eV.
e_pb_s, e_pb_p, e_x_s, e_x_p : orbital energies
v_ss, v_sp (Pb s - X p), v_ps (Pb p - X s), v_sigma, v_pi : hoppings
Spinor order: atom, then orbital (s,x,y,z), then spin (up, down).
Lengths are in units of the lattice constant a.
"""
import itertools
import numpy as np
import sympy as sp

e_pb_s, e_pb_p, e_x_s, e_x_p = -6.0, 4.0, -14.0, 0.0
v_ss, v_sp, v_ps, v_sigma, v_pi = -0.8, 1.0, 1.5, 2.0, -0.5
zeta_pb, zeta_x = 1.0, 0.3
k_R = np.pi * np.ones(3)

# Angular momentum matrices by differentiating the functions x, y, z
xyz = sp.symbols("x y z", real=True)
L = np.zeros((3, 3, 3), complex)
for a in range(3):
    b, c = (a + 1) % 3, (a + 2) % 3
    for j in range(3):
        image = -sp.I * (xyz[b] * sp.diff(xyz[j], xyz[c])
                         - xyz[c] * sp.diff(xyz[j], xyz[b]))
        for i in range(3):
            L[a, i, j] = complex(sp.diff(image, xyz[i]))
S = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(L[a], S[a]) for a in range(3))
J = [np.kron(L[a], np.eye(2)) + np.kron(np.eye(3), S[a]) for a in range(3)]
J2 = sum(m @ m for m in J)


def hamiltonian(k, z_pb, z_x):
    """32 x 32 Bloch matrix from explicit sums over the six neighbours."""
    h = np.zeros((16, 16), complex)
    for axis in range(3):
        cols = slice(4 * (axis + 1), 4 * (axis + 2))
        for sign in (1, -1):
            d = np.zeros(3)
            d[axis] = sign
            block = np.zeros((4, 4))
            block[0, 0] = v_ss
            block[0, 1:] = v_sp * d
            block[1:, 0] = -v_ps * d
            block[1:, 1:] = ((v_sigma - v_pi) * np.outer(d, d)
                             + v_pi * np.eye(3))
            h[0:4, cols] += np.exp(0.5j * np.dot(k, d)) * block
    h = h + h.conj().T
    h += np.diag([e_pb_s] + 3 * [e_pb_p] + 3 * ([e_x_s] + 3 * [e_x_p]))
    full = np.kron(h, np.eye(2))
    for atom, z in enumerate((z_pb, z_x, z_x, z_x)):
        p = slice(8 * atom + 2, 8 * atom + 8)
        full[p, p] += z * LS
    return full


# 26 valence electrons: Pb s2 and three closed-shell halides s2 p6
N_OCC = 26


def levels_R(z_pb, z_x):
    return np.linalg.eigvalsh(hamiltonian(k_R, z_pb, z_x))


def gap_R(z_pb, z_x):
    e = levels_R(z_pb, z_x)
    return e[N_OCC] - e[N_OCC - 1]


def conduction_formula(shift):
    half = 0.5 * (e_pb_p + shift - e_x_s)
    return (0.5 * (e_pb_p + shift + e_x_s)
            + np.sqrt(half**2 + 4 * v_ps**2))


# 1. Spectrum of l.s, explicit spinors, and the j label
assert np.allclose(np.linalg.eigvalsh(LS), [-1, -1, .5, .5, .5, .5])
low = np.array([0, 1, 0, 1j, 1, 0]) / np.sqrt(3)
high = np.array([0, -1, 0, -1j, 2, 0]) / np.sqrt(6)
for vec, ls_value, j in ((low, -1.0, 0.5), (high, 0.5, 1.5)):
    assert np.allclose(LS @ vec, ls_value * vec)
    assert np.allclose(J2 @ vec, j * (j + 1) * vec)
    assert np.allclose(J[2] @ vec, 0.5 * vec)

# 2. Cubic rotations leave one vector operator in the triplet: l itself
rng = np.random.default_rng(3)
tensor = rng.normal(size=(3, 3, 3))
average, n_rot = np.zeros((3, 3, 3)), 0
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        rot = np.diag(signs)[:, list(perm)].astype(float)
        if np.linalg.det(rot) > 0:
            average += np.einsum("ai,bj,ck,ijk->abc", rot, rot, rot, tensor)
            n_rot += 1
average /= n_rot
assert n_rot == 24 and abs(average[0, 1, 2]) > 1e-3
assert np.allclose(-1j * average, average[0, 1, 2] * L)

# 3. Selection rules at R, and their absence at a general k
pb_s, pb_p = [0, 1], list(range(2, 8))
x_s = [8 * n + m for n in (1, 2, 3) for m in (0, 1)]
x_p = [8 * n + m for n in (1, 2, 3) for m in range(2, 8)]
h_R = hamiltonian(k_R, 0, 0)
h_gen = hamiltonian(np.array([1.0, 0.7, 0.4]), 0, 0)
for rows, cols in ((pb_p, x_p), (pb_s, x_s)):
    assert np.max(abs(h_R[np.ix_(rows, cols)])) < 1e-12
    assert np.max(abs(h_gen[np.ix_(rows, cols)])) > 0.1

# 4. Band edges at R without spin-orbit coupling
e0, vec0 = np.linalg.eigh(h_R)
e_c0, e_v0 = e0[N_OCC], e0[N_OCC - 1]
gap0 = e_c0 - e_v0
assert np.ptp(e0[N_OCC:]) < 1e-10
assert abs(e_c0 - conduction_formula(0.0)) < 1e-10
root_v = np.sqrt((0.5 * (e_pb_s - e_x_p))**2 + 12 * v_sp**2)
assert abs(e_v0 - (0.5 * (e_pb_s + e_x_p) + root_v)) < 1e-10
w = np.sum(abs(vec0[pb_p, N_OCC:])**2) / 6
beta2 = np.sum(abs(vec0[x_p, N_OCC - 2:N_OCC])**2) / 2
D = 2 * np.sqrt((0.5 * (e_pb_p - e_x_s))**2 + 4 * v_ps**2)
assert abs(w - 0.5 * (1 + (e_pb_p - e_x_s) / D)) < 1e-10
assert abs(beta2 - 0.5 * (1 + (e_x_p - e_pb_s) / (2 * root_v))) < 1e-10

# 5. Pb spin-orbit coupling only: exact levels, j character, fixed valence edge
e1, vec1 = np.linalg.eigh(hamiltonian(k_R, zeta_pb, 0))
assert np.allclose(e1[26:28], conduction_formula(-zeta_pb), atol=1e-10)
assert np.allclose(e1[28:32], conduction_formula(zeta_pb / 2), atol=1e-10)
assert abs(e1[N_OCC - 1] - e_v0) < 1e-10
j2_values = []
for n in range(26, 32):
    part = vec1[pb_p, n]
    j2_values.append((part.conj() @ J2 @ part).real / np.vdot(part, part).real)
assert np.allclose(j2_values, [0.75] * 2 + [3.75] * 4)
gap1 = e1[N_OCC] - e1[N_OCC - 1]

# 6. First-order slope and second-order term of the conduction levels
step = 1e-4
slope = (gap_R(step, 0) - gap0) / step
assert abs(slope + w) < 1e-6
second = w * (1 - w) * zeta_pb**2 / D
remainder = (e1[26] - e_c0) + w * zeta_pb
assert abs(remainder - second) < 0.15 * second  # third order is left out

# 7. Halide spin-orbit coupling: exact 3 x 3 matrix and leading shift
e2 = levels_R(zeta_pb, zeta_x)
gap2 = e2[N_OCC] - e2[N_OCC - 1]
m3 = np.array([[e_pb_s, 2 * np.sqrt(3) * v_sp, 0],
               [2 * np.sqrt(3) * v_sp, e_x_p, zeta_x / np.sqrt(2)],
               [0, zeta_x / np.sqrt(2), e_x_p - zeta_x / 2]])
assert abs(np.linalg.eigvalsh(m3)[-1] - e2[N_OCC - 1]) < 1e-10
assert np.allclose(e2[26:], e1[26:], atol=1e-10)
coefficient = beta2 / (2 * (e_v0 - e_x_p))
step = 1e-3
measured = (levels_R(0, step)[N_OCC - 1] - e_v0) / step**2
assert abs(measured / coefficient - 1) < 2e-3  # next order is of size step
rise_exact = e2[N_OCC - 1] - e_v0
rise_second = coefficient * zeta_x**2

# 8. Both band edges stay at R on a grid over one octant of the zone
axis_points = np.linspace(0, np.pi, 9)
grid = [np.array(k) for k in itertools.product(axis_points, repeat=3)]
for z_pb, z_x in ((0.0, 0.0), (zeta_pb, zeta_x)):
    bands = np.array([np.linalg.eigvalsh(hamiltonian(k, z_pb, z_x))
                      for k in grid])
    top, bottom = bands[:, N_OCC - 1], bands[:, N_OCC]
    assert np.all(top[:-1] < top[-1] - 1e-6)
    assert np.all(bottom[:-1] > bottom[-1] + 1e-6)

print("INPUT (round model parameters)")
print(f"Pb s, Pb p energies: {e_pb_s:.1f}, {e_pb_p:.1f} eV")
print(f"X s, X p energies: {e_x_s:.1f}, {e_x_p:.1f} eV")
print(f"V_ss, V_sp (Pb s-X p), V_ps (Pb p-X s): "
      f"{v_ss:.1f}, {v_sp:.1f}, {v_ps:.1f} eV")
print(f"V_pp sigma, V_pp pi: {v_sigma:.1f}, {v_pi:.1f} eV")
print(f"zeta_Pb, zeta_X: {zeta_pb:.1f}, {zeta_x:.1f} eV")
print("AT R WITHOUT SPIN-ORBIT COUPLING")
print(f"conduction triplet E_C: {e_c0:.4f} eV")
print(f"valence singlet E_V: {e_v0:.4f} eV")
print(f"gap: {gap0:.4f} eV")
print(f"Pb p weight w of the triplet: {w:.4f}")
print(f"X p weight beta^2 of the valence edge: {beta2:.4f}")
print(f"separation D of the two triplet levels: {D:.4f} eV")
print("AT R WITH Pb SPIN-ORBIT COUPLING ONLY")
print(f"zeta = w zeta_Pb: {w * zeta_pb:.4f} eV")
print(f"j=1/2 doublet: {e1[26]:.4f} eV, shift {e1[26] - e_c0:+.4f} eV")
print(f"j=3/2 quartet: {e1[28]:.4f} eV, shift {e1[28] - e_c0:+.4f} eV")
print(f"<J^2> of Pb p part: {j2_values[0]:.4f} and {j2_values[-1]:.4f}")
print(f"exact splitting: {e1[28] - e1[26]:.4f} eV")
print(f"first-order splitting 3 zeta/2: {1.5 * w * zeta_pb:.4f} eV")
print(f"gap: {gap1:.4f} eV, fall {gap0 - gap1:.4f} eV")
print(f"initial slope d(gap)/d(zeta_Pb): {slope:.4f}")
print(f"second-order term of the doublet: {second:.5f} eV")
print(f"exact remainder beyond first order: {remainder:.5f} eV")
print("AT R WITH HALIDE SPIN-ORBIT COUPLING ADDED")
print(f"valence edge: {e2[N_OCC - 1]:.4f} eV")
print(f"rise of valence edge, exact: {rise_exact:.4f} eV")
print(f"rise of valence edge, second order: {rise_second:.4f} eV")
print(f"gap: {gap2:.4f} eV, total fall {gap0 - gap2:.4f} eV")
print("GAP FALL AGAINST zeta_Pb (zeta_X = 0)")
for z in (0.25, 0.5, 1.0, 1.5):
    print(f"zeta_Pb {z:.2f} eV: exact {gap0 - gap_R(z, 0):.4f} eV, "
          f"w zeta_Pb {w * z:.4f} eV")
print(f"k points on the grid, both edges at R: {len(grid)}")
print("checks complete")
```

It prints:

```
INPUT (round model parameters)
Pb s, Pb p energies: -6.0, 4.0 eV
X s, X p energies: -14.0, 0.0 eV
V_ss, V_sp (Pb s-X p), V_ps (Pb p-X s): -0.8, 1.0, 1.5 eV
V_pp sigma, V_pp pi: 2.0, -0.5 eV
zeta_Pb, zeta_X: 1.0, 0.3 eV
AT R WITHOUT SPIN-ORBIT COUPLING
conduction triplet E_C: 4.4868 eV
valence singlet E_V: 1.5826 eV
gap: 2.9043 eV
Pb p weight w of the triplet: 0.9743
X p weight beta^2 of the valence edge: 0.8273
separation D of the two triplet levels: 18.9737 eV
AT R WITH Pb SPIN-ORBIT COUPLING ONLY
zeta = w zeta_Pb: 0.9743 eV
j=1/2 doublet: 3.5139 eV, shift -0.9730 eV
j=3/2 quartet: 4.9743 eV, shift +0.4875 eV
<J^2> of Pb p part: 0.7500 and 3.7500
exact splitting: 1.4604 eV
first-order splitting 3 zeta/2: 1.4615 eV
gap: 1.9313 eV, fall 0.9730 eV
initial slope d(gap)/d(zeta_Pb): -0.9743
second-order term of the doublet: 0.00132 eV
exact remainder beyond first order: 0.00139 eV
AT R WITH HALIDE SPIN-ORBIT COUPLING ADDED
valence edge: 1.6038 eV
rise of valence edge, exact: 0.0212 eV
rise of valence edge, second order: 0.0235 eV
gap: 1.9101 eV, total fall 0.9942 eV
GAP FALL AGAINST zeta_Pb (zeta_X = 0)
zeta_Pb 0.25 eV: exact 0.2435 eV, w zeta_Pb 0.2436 eV
zeta_Pb 0.50 eV: exact 0.4868 eV, w zeta_Pb 0.4872 eV
zeta_Pb 1.00 eV: exact 0.9730 eV, w zeta_Pb 0.9743 eV
zeta_Pb 1.50 eV: exact 1.4583 eV, w zeta_Pb 1.4615 eV
k points on the grid, both edges at R: 729
checks complete
```
